**Multiplets of N spins 1/2: exact counts against the large-N law**

The program tests the law \(d \simeq 2^N (2/N)\sqrt{2/(\pi N)}\,(2S+1)\,e^{-2J^2/N}\), where \(d\) is the number of multiplets of total spin \(S\) (in units of \(\hbar\)) and \(J=S+1/2\). Exact counts come from coupling one spin at a time up to \(N=1600\), and for \(N\le 8\) they are asserted to equal those found by diagonalizing the total spin squared. For selected \(N\) the program asserts the closed binomial form, the total number of multiplets and the mean of \(S(S+1)\); the rule for the most frequent spin is asserted for every \(N\) up to 400. It also asserts that the remainder after the first correction, multiplied by \(N^2\), stays below 3 for \(J\le\sqrt N\) at \(N=100\), 400 and 1600, and that the quartic term describes the failure of the law near \(J=N^{3/4}\) at \(N=1600\). The singlet fraction of states is asserted to follow \(2\sqrt{2/\pi}\,N^{-3/2}\) with relative correction \(-9/(4N)\). Sums of 100 random classical vectors are asserted to reproduce the cumulative spin distribution within 0.012. For \(N=100\) the output shows the largest number of multiplets at \(S=5\), the most probable spin of a state at \(S=7\), and a singlet fraction of \(1.56\times10^{-3}\) of all states.

## Verification by program

```python
"""Multiplets of N spins 1/2.

Result under test: the number d(N,S) of multiplets of total spin S obeys
  d ~ 2^N (2/N) sqrt(2/(pi N)) (2S+1) exp(-2 J^2/N),   J = S + 1/2,
for large N at fixed J/sqrt(N). It peaks near J = sqrt(N)/2, and singlets
are a fraction 2 sqrt(2/pi) N^(-3/2) of all 2^N states (N even).
Spins are in units of hbar; dictionaries are keyed by the integer 2S.
"""
from collections import Counter
from math import comb, exp, log, pi, sqrt
import numpy as np


def multiplets_by_diagonalization(n_spins):
    """Count multiplets from the eigenvalues S(S+1) of the total spin squared."""
    dim = 2**n_spins
    s_z, s_plus = np.zeros((dim, dim)), np.zeros((dim, dim))
    one_z = np.diag([0.5, -0.5])
    one_plus = np.array([[0.0, 1.0], [0.0, 0.0]])
    for site in range(n_spins):
        left, right = np.eye(2**site), np.eye(2**(n_spins - site - 1))
        s_z += np.kron(np.kron(left, one_z), right)
        s_plus += np.kron(np.kron(left, one_plus), right)
    s_squared = s_plus.T @ s_plus + s_z @ s_z + s_z
    eigenvalues = np.linalg.eigvalsh(s_squared)
    two_s_values = np.sqrt(1 + 4 * np.abs(eigenvalues)) - 1
    assert np.max(np.abs(two_s_values - np.rint(two_s_values))) < 1e-6
    states = Counter(int(round(t)) for t in two_s_values)
    assert all(c % (t + 1) == 0 for t, c in states.items())
    return {t: c // (t + 1) for t, c in states.items()}


def couple_one_more(counts):
    """Add one spin 1/2: every spin S gives S+1/2 and, if S > 0, S-1/2."""
    new = {}
    for t, c in counts.items():
        new[t + 1] = new.get(t + 1, 0) + c
        if t > 0:
            new[t - 1] = new.get(t - 1, 0) + c
    return new


def asymptotic_fraction(n_spins, j):
    """Asymptotic d(N,S) divided by 2^N, with j = S + 1/2."""
    return 4 * j / n_spins * sqrt(2 / (pi * n_spins)) * exp(-2 * j * j / n_spins)


# Exact counts by successive coupling, with the peak rules checked on the way
saved = {}
counts = {1: 1}
for N in range(1, 1601):
    if N > 1:
        counts = couple_one_more(counts)
    if N <= 400:
        largest = max(counts.values())
        top = max(t for t, c in counts.items() if c == largest)
        allowed = [t for t in counts if t * t <= N + 2]
        assert top == max(allowed)
        assert abs((top + 1) / 2 - sqrt(N + 2) / 2) <= 0.5 + 1e-12
        state_top = max(counts, key=lambda t: (t + 1) * counts[t])
        assert abs((state_top + 1) / 2 - sqrt(N / 2)) < 1
    if N <= 8 or N in (99, 100, 400, 800, 1600):
        saved[N] = counts

# Coupling against diagonalization
for N in range(1, 9):
    assert multiplets_by_diagonalization(N) == saved[N]

# Closed forms, total number of multiplets, and mean squared spin
for N, table in saved.items():
    for t, c in table.items():
        k = (N - t) // 2
        difference = comb(N, k) - (comb(N, k - 1) if k > 0 else 0)
        assert c == difference
        assert c * (N + 1) == (t + 1) * comb(N + 1, k)
    total = sum(table.values())
    assert total == comb(N, N // 2)
    assert sum((t + 1) * c for t, c in table.items()) == 2**N
    assert sum((t + 1) * c * t * (t + 2) for t, c in table.items()) == 3 * N * 2**N
    if N % 2 == 0:
        assert table[0] * (N + 2) == 2 * total
    else:
        assert 0 not in table

# Asymptotic law with its first correction: the remainder must fall as 1/N^2
worst_remainder = {}
for N in (100, 400, 1600):
    remainders = []
    for t, c in saved[N].items():
        j = (t + 1) / 2
        if j <= sqrt(N):
            log_ratio = log(c / 2**N / asymptotic_fraction(N, j))
            correction = -7 / (4*N) + 4*j**2 / N**2 - 4*j**4 / (3*N**3)
            remainders.append(abs(log_ratio - correction) * N**2)
    worst_remainder[N] = max(remainders)
    assert worst_remainder[N] < 3

# Breakdown at J near N^(3/4): the quartic term is then of order one.
# The tolerance covers the next terms, of order 1/sqrt(N).
N = 1600
t_break = 2 * int(N**0.75 - 0.5)
j_break = (t_break + 1) / 2
log_break = log(saved[N][t_break] / 2**N / asymptotic_fraction(N, j_break))
quartic_break = -4 * j_break**4 / (3 * N**3)
assert abs(log_break - quartic_break) < 0.1

# Singlet power law and prefactor
singlet = {N: saved[N][0] / 2**N for N in (100, 400, 800, 1600)}
exponent = log(singlet[1600] / singlet[800]) / log(2)
assert abs(exponent + 1.5) < 0.003  # finite-N shift is about 0.002
prefactor = 2 * sqrt(2 / pi)
for N, fraction in singlet.items():
    scaled = fraction * N**1.5 / prefactor
    assert abs(scaled - 1 + 9 / (4 * N)) < 5 / N**2

# Normalization of the asymptotic state distribution
N = 100
norm = sum((t + 1) * asymptotic_fraction(N, (t + 1) / 2) for t in saved[N])
assert abs(norm - 1) < 1e-10

# Semiclassical picture: sum of N random vectors of length sqrt(3)/2
rng = np.random.default_rng(12345)
samples = 40000
resultant = np.zeros((samples, 3))
for _ in range(N):
    v = rng.normal(size=(samples, 3))
    resultant += sqrt(3) / 2 * v / np.linalg.norm(v, axis=1)[:, None]
lengths = np.linalg.norm(resultant, axis=1)
cumulative, quantum_cdf, classical_cdf = 0.0, {}, {}
for s in range(0, 21):
    cumulative += (2 * s + 1) * saved[N][2 * s] / 2**N
    quantum_cdf[s] = cumulative
    classical_cdf[s] = float(np.mean(lengths < s + 1))
    # sampling error up to 0.0025, plus corrections of order 1/N
    assert abs(quantum_cdf[s] - classical_cdf[s]) < 0.012

# Worked example
table = saved[N]
print("Spins in units of hbar; all counts and fractions dimensionless")
print(f"Number of spins N = {N}")
print(f"Number of states 2^N = {2**N:.5e}")
print(f"Total number of multiplets = {sum(table.values()):.5e}")
print("S, exact multiplets, asymptotic multiplets, exact/asymptotic:")
for s in (0, 1, 2, 3, 4, 5, 6, 8, 10, 15, 20, 30, 50):
    approx = 2**N * asymptotic_fraction(N, s + 0.5)
    print(f"  {s:2d}  {table[2*s]:.5e}  {approx:.5e}  {table[2*s]/approx:.4e}")
exact_peak = max(table, key=table.get) / 2
state_peak = max(table, key=lambda t: (t + 1) * table[t]) / 2
print(f"Smooth peak J = sqrt(N)/2 = {sqrt(N)/2:.4f}")
print(f"Exact-rule bound sqrt(N+2)/2 = {sqrt(N+2)/2:.4f}")
print(f"Exact peak of multiplets at S = {exact_peak:.0f}")
print(f"Ratio d(S=5)/d(S=4) = {table[10]/table[8]:.5f}")
print(f"Peak of state distribution at S = {state_peak:.0f}")
print(f"Smooth state peak J = sqrt(N/2) = {sqrt(N/2):.4f}")
mean_square = sum((t+1)*c*t*(t+2) for t, c in table.items()) / 2**N / 4
print(f"Mean S(S+1) over all states = {mean_square:.4f} hbar^2")
print(f"Singlet prefactor 2 sqrt(2/pi) = {prefactor:.5f}")
print("N, exact singlet fraction of states, asymptotic fraction:")
for n_value in (100, 400, 1600):
    print(f"  {n_value:4d}  {singlet[n_value]:.5e}  {prefactor/n_value**1.5:.5e}")
print(f"Singlet exponent from N = 800 to 1600: {exponent:.4f}")
print(f"Singlet fraction of multiplets, N = 100: {table[0]/sum(table.values()):.5f}")
print("s, quantum P(S<=s), classical P(length<s+1), N = 100:")
for s in (2, 5, 8, 12):
    print(f"  {s:2d}  {quantum_cdf[s]:.4f}  {classical_cdf[s]:.4f}")
print(f"Classical samples = {samples}")
print(f"Breakdown test: N = 1600, N^(3/4) = {1600**0.75:.2f}, J = {j_break:.1f}")
print(f"  ln(exact/asymptotic) = {log_break:.4f}")
print(f"  quartic term alone = {quartic_break:.4f}")
print("Largest N^2 * remainder after first correction, J <= sqrt(N):")
for n_value, value in worst_remainder.items():
    print(f"  N = {n_value:4d}: {value:.3f}")
print("all tests passed")
```

Printed output:

```
Spins in units of hbar; all counts and fractions dimensionless
Number of spins N = 100
Number of states 2^N = 1.26765e+30
Total number of multiplets = 1.00891e+29
S, exact multiplets, asymptotic multiplets, exact/asymptotic:
   0  1.97826e+27  2.01279e+27  9.8285e-01
   1  5.70652e+27  5.80160e+27  9.8361e-01
   2  8.79307e+27  8.92592e+27  9.8512e-01
   3  1.09425e+28  1.10832e+28  9.8730e-01
   4  1.20225e+28  1.21429e+28  9.9009e-01
   5  1.20702e+28  1.21511e+28  9.9335e-01
   6  1.12617e+28  1.12962e+28  9.9694e-01
   8  8.14237e+27  8.10705e+27  1.0044e+00
  10  4.73231e+27  4.68349e+27  1.0104e+00
  15  5.14350e+26  5.13507e+26  1.0016e+00
  20  1.69615e+25  1.85570e+25  9.1402e-01
  30  4.03642e+20  1.02624e+21  3.9332e-01
  50  1.00000e+00  1.44245e+07  6.9326e-08
Smooth peak J = sqrt(N)/2 = 5.0000
Exact-rule bound sqrt(N+2)/2 = 5.0498
Exact peak of multiplets at S = 5
Ratio d(S=5)/d(S=4) = 1.00397
Peak of state distribution at S = 7
Smooth state peak J = sqrt(N/2) = 7.0711
Mean S(S+1) over all states = 75.0000 hbar^2
Singlet prefactor 2 sqrt(2/pi) = 1.59577
N, exact singlet fraction of states, asymptotic fraction:
   100  1.56057e-03  1.59577e-03
   400  1.98355e-04  1.99471e-04
  1600  2.48989e-05  2.49339e-05
Singlet exponent from N = 800 to 1600: -1.4980
Singlet fraction of multiplets, N = 100: 0.01961
s, quantum P(S<=s), classical P(length<s+1), N = 100:
   2  0.0497  0.0532
   5  0.3003  0.3008
   8  0.6416  0.6418
  12  0.9205  0.9204
Classical samples = 40000
Breakdown test: N = 1600, N^(3/4) = 252.98, J = 252.5
  ln(exact/asymptotic) = -1.2752
  quartic term alone = -1.3232
Largest N^2 * remainder after first correction, J <= sqrt(N):
  N =  100: 0.975
  N =  400: 0.994
  N = 1600: 0.998
all tests passed
```
